# Ring parity and compact oxygen nonbonding states in a silica network model: a program that tests the result

```python
"""Result under test: with one orbital per Si and one per bridging O, and equal
coupling t on both bonds of each O, a region containing one n-ring hosts a compact
state at the O energy if and only if n (number of Si in the ring) is even.
Symbols: gap = Si minus O orbital energy; t = Si-O coupling; the O energy is zero;
incidence matrix B has Si rows and O columns; lam = lowest ring eigenvalue of B^T B.
Energies in eV, lengths in angstrom."""
import numpy as np
from scipy.linalg import null_space
from scipy.constants import k, e, physical_constants

rng = np.random.default_rng(4)
HARTREE = physical_constants["Hartree energy in eV"][0]


def incidence(bridges, n_si):
    matrix = np.zeros((n_si, len(bridges)))
    for o, (i, j) in enumerate(bridges):
        matrix[i, o] += 1
        matrix[j, o] += 1
    return matrix


def ring_with_trees(n, depth):
    """Four-coordinated tree grown from an n-ring; ring oxygens come first."""
    bridges = [(i, (i + 1) % n) for i in range(n)]
    n_si, shell = n, list(range(n))
    for generation in range(depth):
        new_shell = []
        for si in shell:
            for _ in range(2 if generation == 0 else 3):
                bridges.append((si, n_si))
                new_shell.append(n_si)
                n_si += 1
        shell = new_shell
    return bridges, n_si, shell


def hamiltonian(coupling, si_energy):
    n_si, n_o = coupling.shape
    return np.block([[si_energy * np.eye(n_si), coupling],
                     [coupling.T, np.zeros((n_o, n_o))]])


def nullity(matrix):
    return matrix.shape[1] - np.linalg.matrix_rank(matrix, tol=1e-9)


def ring_lambda(n):
    return 0.0 if n % 2 == 0 else 4 * np.sin(np.pi / (2 * n))**2


gap, v_sp, bond = 9.0, 4.0, 1.62

# Parity rule from diagonalization of a ring with attached trees
counts = {}
for n in range(3, 9):
    bridges, n_si, _ = ring_with_trees(n, 2)
    energies, states = np.linalg.eigh(hamiltonian(incidence(bridges, n_si), gap))
    zero = np.where(abs(energies) < 1e-8)[0]
    counts[n] = len(zero)
    assert len(zero) == (1 if n % 2 == 0 else 0)
    if len(zero):
        state = states[:, zero[0]]
        on_ring = state[n_si:n_si + n]
        assert abs(np.sum(on_ring**2) - 1) < 1e-9
        assert np.allclose(on_ring * np.roll(on_ring, 1), -1 / n, atol=1e-9)

# Cost of frustration in a ring cut out alone
for n in range(3, 10):
    ring = incidence([(i, (i + 1) % n) for i in range(n)], n)
    level = np.linalg.eigvalsh(hamiltonian(ring, gap))[n - 1]
    formula = gap / 2 - np.sqrt(gap**2 / 4 + ring_lambda(n))
    assert abs(level - formula) < 1e-10
    trial = (-1.0)**np.arange(n) / np.sqrt(n)
    expected = 2 / np.sqrt(n) if n % 2 else 0.0
    assert abs(np.linalg.norm(ring @ trial) - expected) < 1e-12

# Closure condition for unequal couplings, with and without tuning
for n in range(3, 8):
    left, right = rng.uniform(0.5, 1.5, (2, n))
    for tuned in (False, True):
        if tuned:
            right[-1] = (-1)**n * np.prod(left) / np.prod(right[:-1])
        general = np.diag(left)
        for i in range(n):
            general[i, (i + 1) % n] += right[i]
        assert nullity(general) == int(tuned)

# Largest ring weight when the mismatch may leak into the surrounding tree
depth = 4
tree_weight = {}
for n in (3, 4, 5):
    bridges, n_si, outer = ring_with_trees(n, depth)
    inner_rows = np.delete(incidence(bridges, n_si), outer, axis=0)
    basis = null_space(inner_rows)
    weight = np.linalg.svd(basis[:n], compute_uv=False)[0]**2
    branch_cost = 1.5 * (1 - 3.0**(-depth))
    assert abs(weight - 1 / (1 + branch_cost * ring_lambda(n) / 2)) < 1e-9
    tree_weight[n] = (weight, 1 / (1 + 0.75 * ring_lambda(n)))

# Two odd rings joined by one bridging oxygen; a closed network of odd and even rings
pair = incidence([(0, 1), (1, 2), (2, 0), (3, 4), (4, 5), (5, 3), (2, 3)], 6)
pair_state = null_space(pair)
assert pair_state.shape[1] == 1
bridge_ratio = abs(pair_state[6, 0] / pair_state[0, 0])
assert abs(bridge_ratio - 2) < 1e-9
assert np.allclose(abs(pair_state[:6, 0]), abs(pair_state[0, 0]))
closed = incidence([(i, j) for i in range(5) for j in range(i)], 5)
closed_count = nullity(closed)
assert np.all(closed.sum(axis=1) == 4)
assert closed_count == closed.shape[1] - closed.shape[0]


# Planar rings cut out alone, with tetrahedral O-Si-O angle, equal bridge angles
# and explicit orbital directions; compact states are counted on ring oxygens only
def planar_ring(n):
    tetrahedral = np.arccos(-1 / 3)
    bridge = 2 * np.pi * (1 - 1 / n) - tetrahedral
    r_si = bond * np.sin(bridge / 2) / np.sin(np.pi / n)
    r_o = r_si * np.cos(np.pi / n) + bond * np.cos(bridge / 2)
    a_si = 2 * np.pi * np.arange(n) / n
    a_o = a_si + np.pi / n
    si = r_si * np.c_[np.cos(a_si), np.sin(a_si)]
    radial = np.c_[np.cos(a_o), np.sin(a_o)]
    tangent = np.c_[-np.sin(a_o), np.cos(a_o)]
    oxygen = r_o * radial
    d1, d2 = oxygen[0] - si[0], oxygen[-1] - si[0]
    assert np.allclose([np.linalg.norm(d1), np.linalg.norm(d2)], bond)
    assert abs(d1 @ d2 / bond**2 + 1 / 3) < 1e-12
    return bridge, si, oxygen, radial, tangent


def s_coupling(si, oxygen, orbital):
    n = len(si)
    matrix = np.zeros((n, n))
    for o in range(n):
        for i in (o, (o + 1) % n):
            matrix[i, o] = v_sp * orbital[o] @ (oxygen[o] - si[i]) / bond
    return matrix


def p_coupling(si, oxygen, orbital, sigma, pi):
    n = len(si)
    matrix = np.zeros((2 * n, n))
    for o in range(n):
        for i in (o, (o + 1) % n):
            d = (oxygen[o] - si[i]) / bond
            along = (orbital[o] @ d) * d
            matrix[2 * i:2 * i + 2, o] = sigma * along + pi * (orbital[o] - along)
    return matrix


print(f"Si minus O orbital energy: {gap:.1f} eV")
print(f"s-p sigma coupling: {v_sp:.1f} eV; Si-O length: {bond:.2f} angstrom")
print("compact states found, ring size n = 3 to 8:", *counts.values())
rings = {}
for n in (3, 4):
    bridge, si, oxygen, radial, tangent = planar_ring(n)
    bisector = s_coupling(si, oxygen, radial)
    along = s_coupling(si, oxygen, tangent)
    t = bisector[0, 0]
    assert np.allclose(bisector[bisector != 0], v_sp * np.cos(bridge / 2))
    assert nullity(bisector) == (n + 1) % 2 and nullity(along) == 1
    both = nullity(np.hstack([bisector, along]))
    assert both == n
    level = np.linalg.eigvalsh(hamiltonian(bisector, gap))[n - 1]
    formula = gap / 2 - np.sqrt(gap**2 / 4 + t**2 * ring_lambda(n))
    assert abs(level - formula) < 1e-10
    level = 0.0 if abs(level) < 1e-10 else level
    trial = (-1.0)**np.arange(n) / np.sqrt(n)
    residual = np.linalg.norm(bisector @ trial)
    rings[n] = (si, oxygen, radial, bisector, t, trial)
    print(f"{n}-ring: Si-O-Si angle {np.degrees(bridge):.2f} degrees")
    print(f"{n}-ring: bisector coupling t = {t:.4f} eV")
    print(f"{n}-ring: lowest eigenvalue lam = {ring_lambda(n):.4f} (no unit)")
    print(f"{n}-ring: level nearest O energy, ring alone = {level:.4f} eV")
    print(f"{n}-ring: same level = {level / HARTREE:.5f} hartree")
    print(f"{n}-ring: alternating-trial residual = {residual:.4f} eV")
    print(f"{n}-ring: O circle diameter {2 * np.linalg.norm(oxygen[0]):.3f} angstrom")
    print(f"{n}-ring: compact states, bisector 2p only: {nullity(bisector)}")
    print(f"{n}-ring: compact states, 2p along Si-Si only: {nullity(along)}")
    print(f"{n}-ring: compact states, both 2p orbitals: {both}")

for n, (finite, infinite) in tree_weight.items():
    print(f"{n}-ring in tree: ring weight {finite:.4f} (depth {depth}), "
          f"{infinite:.4f} (infinite)")
print(f"two joined 3-rings: bridge/ring amplitude = {bridge_ratio:.3f}")
print(f"closed network, 5 Si and 10 O: nonbonding states = {closed_count}")

# Neglected effects for the four-ring, cut out alone except for the O-O coupling
si, oxygen, radial, bisector, t, trial = rings[4]
scaled = bisector * rng.uniform(0.5, 1.5, 4)
assert nullity(scaled) == 1


def stretched(lengths):
    """Couplings scale as inverse square of length; lengths[i] = two bonds of Si i."""
    matrix = np.zeros((4, 4))
    for i in range(4):
        matrix[i, i] = t * (bond / lengths[i, 0])**2
        matrix[i, i - 1] = t * (bond / lengths[i, 1])**2
    return matrix


for _ in range(5):
    lengths = bond + rng.normal(0, 0.02, (4, 2))
    log_mismatch = 2 * np.sum(np.log(lengths[:, 1] / lengths[:, 0]))
    smallest = np.linalg.svd(stretched(lengths), compute_uv=False)[-1]
    assert abs(smallest / (t * abs(log_mismatch) / 4) - 1) < 0.1  # first order
delta = 0.02
worst = stretched(np.tile([bond - delta, bond + delta], (4, 1)))
length_shift = np.linalg.eigvalsh(hamiltonian(worst, gap))[3]
print(f"4-ring: worst shift, bond lengths +/-{delta:.2f} angstrom: "
      f"{length_shift:.2e} eV")

site = np.array([0.2, -0.2, 0.1, -0.1])
site_state = site * trial
site_residual = np.linalg.norm(site_state - trial * (trial @ site_state))
print("4-ring: chosen O site-energy offsets:", *site, "eV")
print(f"4-ring: residual from these offsets = {site_residual:.4f} eV")

oo = 0.2
bridges, n_si, _ = ring_with_trees(4, 2)
full = hamiltonian(incidence(bridges, n_si) * t, gap)
for a, first in enumerate(bridges):
    for b, second in enumerate(bridges):
        if a != b and set(first) & set(second):
            full[n_si + a, n_si + b] = oo
compact = np.zeros(len(full))
compact[n_si:n_si + 4] = trial
oo_shift = compact @ full @ compact
assert np.allclose(full @ compact, -2 * oo * compact)
print(f"4-ring: shift from uniform O-O coupling {oo:.1f} eV = {oo_shift:.3f} eV")

si_p, sigma, pi = 15.0, 6.0, -1.5
print(f"Si 3p energy {si_p:.1f} eV; p-p sigma {sigma:.1f} eV, pi {pi:.1f} eV")
for name, vs, vp in (("sigma only", sigma, 0), ("pi only", 0, pi),
                     ("both", sigma, pi)):
    to_p = p_coupling(si, oxygen, radial, vs, vp)
    strength = np.linalg.norm(to_p @ trial)
    ham = np.zeros((16, 16))
    ham[:4, :4] = gap * np.eye(4)
    ham[4:12, 4:12] = si_p * np.eye(8)
    ham[:4, 12:] = bisector
    ham[4:12, 12:] = to_p
    ham[12:, :12] = ham[:12, 12:].T
    energies, states = np.linalg.eigh(ham)
    chosen = np.argmax((trial @ states[12:])**2)
    shift = energies[chosen]
    two_level = si_p / 2 - np.sqrt(si_p**2 / 4 + strength**2)
    assert abs(shift - two_level) < 1e-9
    print(f"4-ring: Si 3p {name}: coupling {strength:.4f} eV, shift {shift:.5f} eV")
print(f"thermal energy at 300 K = {k * 300 / e:.4f} eV")
print("PASS")
```

Printed output:

```
Si minus O orbital energy: 9.0 eV
s-p sigma coupling: 4.0 eV; Si-O length: 1.62 angstrom
compact states found, ring size n = 3 to 8: 0 1 0 1 0 1
3-ring: Si-O-Si angle 130.53 degrees
3-ring: bisector coupling t = 1.6737 eV
3-ring: lowest eigenvalue lam = 1.0000 (no unit)
3-ring: level nearest O energy, ring alone = -0.3012 eV
3-ring: same level = -0.01107 hartree
3-ring: alternating-trial residual = 1.9327 eV
3-ring: O circle diameter 3.055 angstrom
3-ring: compact states, bisector 2p only: 0
3-ring: compact states, 2p along Si-Si only: 1
3-ring: compact states, both 2p orbitals: 3
4-ring: Si-O-Si angle 160.53 degrees
4-ring: bisector coupling t = 0.6764 eV
4-ring: lowest eigenvalue lam = 0.0000 (no unit)
4-ring: level nearest O energy, ring alone = 0.0000 eV
4-ring: same level = 0.00000 hartree
4-ring: alternating-trial residual = 0.0000 eV
4-ring: O circle diameter 3.741 angstrom
4-ring: compact states, bisector 2p only: 1
4-ring: compact states, 2p along Si-Si only: 1
4-ring: compact states, both 2p orbitals: 4
3-ring in tree: ring weight 0.5745 (depth 4), 0.5714 (infinite)
4-ring in tree: ring weight 1.0000 (depth 4), 1.0000 (infinite)
5-ring in tree: ring weight 0.7795 (depth 4), 0.7773 (infinite)
two joined 3-rings: bridge/ring amplitude = 2.000
closed network, 5 Si and 10 O: nonbonding states = 5
4-ring: worst shift, bond lengths +/-0.02 angstrom: -1.24e-04 eV
4-ring: chosen O site-energy offsets: 0.2 -0.2 0.1 -0.1 eV
4-ring: residual from these offsets = 0.1581 eV
4-ring: shift from uniform O-O coupling 0.2 eV = -0.400 eV
Si 3p energy 15.0 eV; p-p sigma 6.0 eV, pi -1.5 eV
4-ring: Si 3p sigma only: coupling 1.6569 eV, shift -0.18083 eV
4-ring: Si 3p pi only: coupling 1.7071 eV, shift -0.19183 eV
4-ring: Si 3p both: coupling 0.0503 eV, shift -0.00017 eV
thermal energy at 300 K = 0.0259 eV
PASS
```
